# Esaki-Tsu Drift Velocity of a Thermally Occupied Cosine Miniband: a program that tests the result

```python
"""Esaki-Tsu drift velocity of a cosine miniband, nondegenerate carriers.

Result under test, for E(k) = -2 J cos(k a) and force +e F along x:
    v = (2 J a / hbar) * I1(z)/I0(z) * x / (1 + x^2)
    x = e F a tau / hbar,   z = 2 J / (k_B T),   peak at x = 1
J hopping energy, a period, F field magnitude, tau collision time, T lattice
temperature; theta = k a.  Working units: eV, nm, ps, K.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv

HBAR = sc.hbar / sc.e * 1e12                          # eV ps
KB = sc.k / sc.e                                      # eV / K
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18         # eV nm^2
CM_S = 1e5            # nm/ps -> cm/s
KV_CM = 1e4           # V/nm -> kV/cm

# ---------- kinetic equation solved on a periodic grid of theta ----------
NG = 400
theta = 2 * np.pi * np.arange(NG) / NG
step = theta[1]
eye = np.eye(NG)


def shift(m):
    return np.roll(eye, m, axis=1)


DIFF = (8 * (shift(1) - shift(-1)) - (shift(2) - shift(-2))) / (12 * step)
REFLECT = eye[(-np.arange(NG)) % NG]


def equilibrium(energy, kT):
    w = np.exp(-(energy - energy.min()) / kT)
    return w / w.mean()


def steady(energy, x, kT, r=0.0):
    """Steady distribution; r = tau/tau_elastic for reversal k -> -k."""
    matrix = eye + x * DIFF + 0.5 * r * (eye - REFLECT)
    return np.linalg.solve(matrix, equilibrium(energy, kT))


def kinetic_velocity(energy, x, kT, r=0.0):
    """Mean of dE/dtheta, in eV; times a/hbar it is the drift velocity."""
    return np.mean(steady(energy, x, kT, r) * (DIFF @ energy))


def factor(J, kT):
    return iv(1, 2 * J / kT) / iv(0, 2 * J / kT)


def formula(J, x, kT):
    return 2 * J * factor(J, kT) * x / (1 + x * x)


# ---------- tests of the general result (energies in units of J) ----------
band = -2 * np.cos(theta)
for kT in (0.3, 1.0, 5.0):
    num = quad(lambda t: np.cos(t) * np.exp(2 * np.cos(t) / kT), 0, np.pi)[0]
    den = quad(lambda t: np.exp(2 * np.cos(t) / kT), 0, np.pi)[0]
    assert abs(num / den - factor(1, kT)) < 1e-8
    for x in (0.2, 1.0, 3.5):
        v = kinetic_velocity(band, x, kT)
        assert abs(v / formula(1, x, kT) - 1) < 1e-6
        f0 = equilibrium(band, kT)
        path = quad(lambda s: np.exp(-s) * np.mean(
            f0 * 2 * np.sin(theta + x * s)), 0, 40, limit=400)[0]
        assert abs(path / v - 1) < 1e-6
        gain = np.mean((steady(band, x, kT) - f0) * band)
        assert abs(x * v / gain - 1) < 1e-6           # energy balance
    for r in (0.0, 1.0, 3.0):
        best = minimize_scalar(lambda x: -kinetic_velocity(band, x, kT, r),
                               bounds=(0.2, 5), method="bounded",
                               options={"xatol": 1e-6})
        assert abs(best.x - np.sqrt(1 + r)) < 1e-3
        assert abs(-best.fun * np.sqrt(1 + r) / factor(1, kT) - 1) < 1e-6
    v = kinetic_velocity(band, 0.7, kT, 2.0)
    assert abs(v / (2 * factor(1, kT) * 0.7 / (3 + 0.49)) - 1) < 1e-6
assert abs(factor(1, 0.01) - 1) < 0.01                # cold limit
assert abs(factor(1, 100.0) * 100.0 - 1) < 1e-3       # hot limit J/kT


def slope(x, h=1e-3):
    return (kinetic_velocity(band, x + h, 1.0)
            - kinetic_velocity(band, x - h, 1.0)) / (2 * h)


steep = minimize_scalar(slope, bounds=(1.1, 3), method="bounded")
assert abs(steep.x - np.sqrt(3)) < 1e-2
assert abs(steep.fun / slope(0.0) + 1 / 8) < 1e-4

# Bloch oscillation of a wave packet on a finite chain (J = 1, hbar = 1)
sites = np.arange(-90, 91)
eFa, th0 = 0.5, 0.6
chain = np.diag(-eFa * sites) - np.eye(181, k=1) - np.eye(181, k=-1)
psi0 = np.exp(-sites**2 / (4 * 8.0**2) + 1j * th0 * sites)
psi0 /= np.linalg.norm(psi0)
overlap = abs(np.vdot(psi0[:-1], psi0[1:]))
ev, vec = np.linalg.eigh(chain)
for t in (1.0, 4.0, 9.0, 2 * np.pi / eFa):
    psi = vec @ (np.exp(-1j * ev * t) * (vec.T @ psi0))
    moved = np.sum(sites * (abs(psi)**2 - abs(psi0)**2))
    expect = 2 / eFa * overlap * (np.cos(th0) - np.cos(th0 + eFa * t))
    assert abs(moved - expect) < 1e-6

# growth of a charge ripple, v(F) = 2F/(1+F^2), unit density and e/eps
wave = np.fft.fftfreq(32, 1 / 32)
safe = np.where(wave == 0, 1, wave)
F0 = np.sqrt(3)


def ripple_rate(n):
    nk = np.fft.fft(n - 1)
    F = F0 + np.fft.ifft(np.where(wave == 0, 0, nk / (1j * safe))).real
    flux = n * 2 * F / (1 + F * F)
    return -np.fft.ifft(1j * wave * np.fft.fft(flux)).real


n = 1 + 1e-6 * np.cos(2 * np.pi * np.arange(32) / 32)
start = abs(np.fft.fft(n)[1])
dt = 0.01
for _ in range(200):
    k1 = ripple_rate(n)
    k2 = ripple_rate(n + dt / 2 * k1)
    k3 = ripple_rate(n + dt / 2 * k2)
    k4 = ripple_rate(n + dt * k3)
    n = n + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
growth = np.log(abs(np.fft.fft(n)[1]) / start) / 2.0
assert abs(growth + 2 * (1 - F0**2) / (1 + F0**2)**2) < 1e-4

# ---------- worked example: GaAs/AlGaAs-like superlattice ----------
well, barrier, V0, mass = 5.0, 3.0, 0.25, 0.067
heavy = 0.092         # rough barrier mass, used only to size its effect
tau, T, dens = 0.2, 300.0, 1e16                       # ps, K, cm^-3
tau_E, eps_r, periods = 1.0, 13.0, 50
a, kT = well + barrier, KB * T
C = H2M / mass


def miniband(th, barrier_mass):
    """Lowest Kronig-Penney band energy at Bloch phase th."""
    def mismatch(E):
        q = np.sqrt(E / C)
        kap = np.sqrt((V0 - E) * barrier_mass / H2M)
        eta = kap * mass / (q * barrier_mass)
        return (np.cos(q * well) * np.cosh(kap * barrier)
                + 0.5 * (eta - 1 / eta) * np.sin(q * well)
                * np.sinh(kap * barrier) - np.cos(th))
    return brentq(mismatch, 1e-6, C * (np.pi / well)**2, xtol=1e-14)


def plane_wave_H(th, cut):
    g = np.arange(-cut, cut + 1)
    d = g[:, None] - g[None, :]
    pot = V0 * barrier / a * np.sinc(d * barrier / a)
    return pot + np.diag(C * ((th + 2 * np.pi * g) / a)**2)


real_band = np.array([miniband(t, mass) for t in theta])
for i in (0, 70, 200):
    low = np.linalg.eigvalsh(plane_wave_H(theta[i], 25))[0]
    assert abs(low - real_band[i]) < 1e-5


def harmonic(energy, l):
    return -np.mean(energy * np.cos(l * theta))


J, J2 = harmonic(real_band, 1), harmonic(real_band, 2)
J_heavy = harmonic(np.array([miniband(t, heavy) for t in theta]), 1)
width = real_band.max() - real_band.min()
edge = np.linalg.eigvalsh(plane_wave_H(np.pi, 25))
gap = edge[1] - edge[0]

c0 = factor(J, kT)
F_peak = HBAR / (a * tau)                             # V/nm
v_peak = J * a / HBAR * c0                            # nm/ps
mobility = 2 * v_peak / F_peak * 1e-2                 # cm^2/(V s)
cosine = -2 * J * np.cos(theta)
low_slope = kinetic_velocity(cosine, 1e-3, kT) * a / HBAR / (1e-3 * F_peak)
assert abs(low_slope * 1e-2 / mobility - 1) < 1e-5

# general band: sum over harmonics against the kinetic equation
f_real = equilibrium(real_band, kT)
for x in (0.5, 1.0, 2.0):
    total = sum(2 * l * harmonic(real_band, l)
                * np.mean(f_real * np.cos(l * theta))
                * l * x / (1 + (l * x)**2) for l in range(1, 15))
    assert abs(total / kinetic_velocity(real_band, x, kT) - 1) < 1e-6
full = minimize_scalar(lambda x: -kinetic_velocity(real_band, x, kT),
                       bounds=(0.3, 3), method="bounded")
v_full = -full.fun * a / HBAR


def degenerate_factor(density):
    """Mean cos(theta) with Fermi statistics; density in cm^-3."""
    sheet = density * 1e-21 * a
    unit = kT / (2 * np.pi * C)

    def fill(eta):
        return np.logaddexp(0, eta - cosine / kT)
    eta = brentq(lambda y: unit * fill(y).mean() - sheet, -60, 60,
                 xtol=1e-13)
    return np.mean(np.cos(theta) * fill(eta)) / fill(eta).mean()


inplane = quad(lambda e: 1 / (np.exp(e - 0.8) + 1), 0, 60)[0]
assert abs(inplane - np.logaddexp(0, 0.8)) < 1e-7
assert abs(degenerate_factor(1e9) / c0 - 1) < 1e-5
deg1, deg2 = degenerate_factor(dens), degenerate_factor(100 * dens)
assert deg2 < deg1 < c0

levels = np.array([np.linalg.eigvalsh(plane_wave_H(t, 10))
                   for t in theta[::8]])
boltz = np.exp(-(levels - levels.min()) / kT)
upper = boltz[:, 1:].sum() / boltz.sum()


def leakage(field, steps=8000, cut=4):
    """Largest population outside the lowest band in one Bloch period,
    and its first-order bound for a sudden start."""
    grid = np.linspace(-np.pi, np.pi, 2 * steps + 1)
    E, U = np.linalg.eigh(np.array([plane_wave_H(t, cut) for t in grid]))
    h = 2 * np.pi * HBAR / (field * a) / steps
    state = U[0][:, 0].astype(complex)
    worst, g = 0.0, np.arange(-cut, cut + 1)
    for j in range(steps):
        mid = U[2 * j + 1]
        phase = np.exp(-1j * E[2 * j + 1] * h / HBAR)
        state = mid @ (phase * (mid.T @ state))
        out = U[2 * j + 2][:, 1:].T @ state
        worst = max(worst, np.vdot(out, out).real)
    bound = 0.0
    for j in range(0, 2 * steps + 1, 50):
        dH = 2 * C * (grid[j] + 2 * np.pi * g) / a**2
        amp = field * a * (U[j][:, 1:].T @ (dH * U[j][:, 0]))
        amp = amp / (E[j][1:] - E[j][0])**2
        bound = max(bound, 4 * np.sum(amp**2))
    return worst, bound


leak, leak_bound = leakage(F_peak)
assert 0.2 < leak / leak_bound < 1.1


def hot_temperature(x, t_energy):
    """Carrier temperature from power in = energy loss to the lattice.

    The stored energy is that of a thermal distribution at Te; the extra
    miniband energy of the field-driven distribution is left out.
    """
    def balance(Te):
        c = factor(J, KB * Te)
        power = 2 * J * c * x * x / (1 + x * x) / tau
        return KB * (Te - T) + 2 * J * (c0 - c) - power * t_energy
    return brentq(balance, T, T + 5000)


def hot_velocity(x, t_energy=tau_E):
    return formula(J, x, KB * hot_temperature(x, t_energy)) * a / HBAR


assert abs(hot_velocity(1.0, 1e-7) / v_peak - 1) < 1e-5
hot = minimize_scalar(lambda x: -hot_velocity(x), bounds=(0.1, 3),
                      method="bounded")

mu_neg = mobility / 8 * 1e-4                          # m^2/(V s)
t_grow = sc.epsilon_0 * eps_r / (sc.e * dens * 1e6 * mu_neg) * 1e12
v_steep = formula(J, np.sqrt(3), kT) * a / HBAR
t_transit = periods * a / v_steep

# ---------- printed numbers ----------
print(f"well, barrier, period: {well:.1f}, {barrier:.1f}, {a:.1f} nm")
print(f"barrier height: {V0:.2f} eV; mass: {mass:.3f} m_e")
print(f"tau: {tau:.2f} ps; T: {T:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"electron density: {dens:.0e} cm^-3")
print(f"miniband bottom, top: {real_band.min()*1e3:.2f}, "
      f"{real_band.max()*1e3:.2f} meV")
print(f"miniband width: {width*1e3:.2f} meV")
print(f"hopping J: {J*1e3:.3f} meV; 4J: {4*J*1e3:.2f} meV")
print(f"second harmonic J2/J: {J2/J:.4f}")
print(f"gap to second miniband at zone edge: {gap*1e3:.1f} meV")
print(f"miniband mass hbar^2/(2 J a^2): {H2M/(J*a*a):.4f} m_e")
print(f"z = 2J/kT: {2*J/kT:.4f}")
print(f"I0(z), I1(z): {iv(0, 2*J/kT):.5f}, {iv(1, 2*J/kT):.5f}")
print(f"thermal factor I1/I0: {c0:.4f}; hot limit J/kT: {J/kT:.4f}")
print(f"hbar/tau = eFa at peak: {HBAR/tau*1e3:.3f} meV")
print(f"peak field: {F_peak*KV_CM:.3f} kV/cm = {F_peak*1e9:.3e} V/m")
print(f"J a/hbar (cold peak velocity): {J*a/HBAR*CM_S:.3e} cm/s")
print(f"peak velocity: {v_peak*CM_S:.3e} cm/s = {v_peak*1e3:.3e} m/s")
print(f"low-field mobility: {mobility:.0f} cm^2/(V s)")
print(f"Bloch period at peak field: {2*np.pi*tau:.3f} ps")
for x in (0.25, 0.5, 1.0, 2.0, 4.0):
    print(f"x={x:.2f}: F={x*F_peak*KV_CM:.2f} kV/cm, "
          f"v={formula(J, x, kT)*a/HBAR*CM_S:.3e} cm/s")
for temp in (77.0, 150.0, 300.0):
    c = factor(J, KB * temp)
    print(f"T={temp:.0f} K, same tau: I1/I0={c:.4f}, "
          f"peak v={J*a/HBAR*c*CM_S:.3e} cm/s")
print("Neglected effects:")
print(f"full miniband: peak at x={full.x:.4f}, "
      f"peak v ratio {v_full/v_peak:.4f}")
print(f"barrier mass {heavy:.3f} m_e: J={J_heavy*1e3:.3f} meV, peak v "
      f"ratio {J_heavy*factor(J_heavy, kT)/(J*c0):.3f}")
print(f"Fermi statistics, {dens:.0e} cm^-3: factor ratio {deg1/c0:.4f}")
print(f"Fermi statistics, {100*dens:.0e} cm^-3: factor ratio {deg2/c0:.4f}")
print(f"thermal share in higher minibands: {upper*100:.3f} %")
print(f"largest leakage in one Bloch period: {leak:.2e}")
print(f"first-order bound on leakage: {leak_bound:.2e}")
print(f"broadening (hbar/tau)/(4J): {HBAR/tau/(4*J):.3f}")
print(f"elastic time = tau: peak at x={np.sqrt(2):.3f}, "
      f"peak v ratio {1/np.sqrt(2):.3f}")
print(f"energy gained per tau at peak: {J*c0*1e3:.2f} meV")
print(f"heating, tau_E={tau_E:.1f} ps: T_e at x=1 "
      f"{hot_temperature(1.0, tau_E):.0f} K")
print(f"v ratio at x=1 with heating: {hot_velocity(1.0)/v_peak:.3f}")
print(f"heated peak: x={hot.x:.3f}, F={hot.x*F_peak*KV_CM:.2f} kV/cm, "
      f"v ratio {-hot.fun/v_peak:.3f}")
print(f"relative permittivity: {eps_r:.0f}; periods: {periods}")
print(f"domain growth time at x=sqrt(3), no diffusion: {t_grow:.2f} ps")
print(f"transit time at x=sqrt(3): {t_transit:.1f} ps")
print("OK")
```

Running it gives:

```
well, barrier, period: 5.0, 3.0, 8.0 nm
barrier height: 0.25 eV; mass: 0.067 m_e
tau: 0.20 ps; T: 300 K; kT: 25.85 meV
electron density: 1e+16 cm^-3
miniband bottom, top: 66.50, 104.75 meV
miniband width: 38.25 meV
hopping J: 9.410 meV; 4J: 37.64 meV
second harmonic J2/J: -0.0972
gap to second miniband at zone edge: 133.5 meV
miniband mass hbar^2/(2 J a^2): 0.0633 m_e
z = 2J/kT: 0.7280
I0(z), I1(z): 1.13694, 0.38864
thermal factor I1/I0: 0.3418; hot limit J/kT: 0.3640
hbar/tau = eFa at peak: 3.291 meV
peak field: 4.114 kV/cm = 4.114e+05 V/m
J a/hbar (cold peak velocity): 1.144e+07 cm/s
peak velocity: 3.909e+06 cm/s = 3.909e+04 m/s
low-field mobility: 1901 cm^2/(V s)
Bloch period at peak field: 1.257 ps
x=0.25: F=1.03 kV/cm, v=1.840e+06 cm/s
x=0.50: F=2.06 kV/cm, v=3.128e+06 cm/s
x=1.00: F=4.11 kV/cm, v=3.909e+06 cm/s
x=2.00: F=8.23 kV/cm, v=3.128e+06 cm/s
x=4.00: F=16.46 kV/cm, v=1.840e+06 cm/s
T=77 K, same tau: I1/I0=0.7971, peak v=9.116e+06 cm/s
T=150 K, same tau: I1/I0=0.5851, peak v=6.691e+06 cm/s
T=300 K, same tau: I1/I0=0.3418, peak v=3.909e+06 cm/s
Neglected effects:
full miniband: peak at x=1.0078, peak v ratio 0.9561
barrier mass 0.092 m_e: J=6.594 meV, peak v ratio 0.507
Fermi statistics, 1e+16 cm^-3: factor ratio 0.9951
Fermi statistics, 1e+18 cm^-3: factor ratio 0.6304
thermal share in higher minibands: 0.061 %
largest leakage in one Bloch period: 4.34e-04
first-order bound on leakage: 4.35e-04
broadening (hbar/tau)/(4J): 0.087
elastic time = tau: peak at x=1.414, peak v ratio 0.707
energy gained per tau at peak: 3.22 meV
heating, tau_E=1.0 ps: T_e at x=1 418 K
v ratio at x=1 with heating: 0.739
heated peak: x=0.790, F=3.25 kV/cm, v ratio 0.758
relative permittivity: 13; periods: 50
domain growth time at x=sqrt(3), no diffusion: 3.02 ps
transit time at x=sqrt(3): 11.8 ps
OK
```
